# Zero-energy surface state of ABC graphite as a dimerised chain: verification in Python

```python
"""
Surface state of semi-infinite ABC graphite at fixed in-plane momentum.
Result under test: the layers map onto a chain with alternating bonds
t = v*p (inside a layer) and g1 (between layers, B_n to A_{n+1}).
A bound surface state exists only for t < g1; it has zero energy and
A-site amplitudes proportional to (-r*exp(i*phi))**(n-1), r = t/g1.
Symbols: q = p/hbar (1/nm), phi = direction of p, energies in eV,
g0 = in-plane hopping, g3 = size of the A_n to B_{n+1} hopping,
g4 = hopping between like sites of adjacent layers.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical graphite parameters (inputs)
a_lat, d_layer = 0.246, 0.335
g0, g1, g3, g4 = 3.1, 0.38, 0.30, 0.14
eps_r, temperature = 10.0, 300.0
hv = np.sqrt(3) * a_lat * g0 / 2
velocity = hv * 1e-9 * const.e / const.hbar
q_c = g1 / hv


def slab(n_layers, w, s3=0.0, s4=0.0):
    """Layer Hamiltonian; w = v*p*exp(i*phi), s3 = g3/g0, s4 = g4/g0."""
    h = np.zeros((2 * n_layers, 2 * n_layers), complex)
    for n in range(n_layers):
        A, B = 2 * n, 2 * n + 1
        h[B, A] = w
        if n + 1 < n_layers:
            h[B, A + 2] = g1
            h[B + 2, A] = s3 * np.conj(w)
            h[A, A + 2] = -s4 * np.conj(w)
            h[B, B + 2] = -s4 * np.conj(w)
    return h + h.conj().T


# --- Mapping onto the real dimerised chain, for a general direction
phi, n_lay = 0.7, 80
q_in, q_out = 0.3, 0.7
t_in, t_out = hv * q_in, hv * q_out
r_in, r_out = t_in / g1, t_out / g1
h_in = slab(n_lay, t_in * np.exp(1j * phi))
phases = np.zeros(2 * n_lay, complex)
phases[0::2] = np.exp(1j * phi * np.arange(n_lay))
phases[1::2] = np.exp(1j * phi * np.arange(1, n_lay + 1))
bonds = np.where(np.arange(2 * n_lay - 1) % 2 == 0, t_in, g1)
chain = np.diag(bonds, 1) + np.diag(bonds, -1)
mapped = phases.conj()[:, None] * h_in * phases[None, :]
assert np.allclose(mapped, chain, atol=1e-12)

# --- Bulk bands from a closed ring of the same chain
ring = chain.copy()
ring[0, -1] = ring[-1, 0] = g1
k = 2 * np.pi * np.arange(n_lay) / n_lay
band = np.sqrt(t_in**2 + g1**2 + 2 * t_in * g1 * np.cos(k))
assert np.allclose(np.linalg.eigvalsh(ring),
                   np.sort(np.concatenate([band, -band])), atol=1e-10)


# --- Count of levels outside the bulk bands on both sides of threshold
def outside_bands(levels, t):
    size = np.abs(levels)
    return (size < abs(t - g1) - 1e-9) | (size > t + g1 + 1e-9)


e_in, vec_in = np.linalg.eigh(h_in)
e_out = np.linalg.eigvalsh(slab(n_lay, t_out * np.exp(1j * phi)))
bound = outside_bands(e_in, t_in)
count_in, count_out = int(bound.sum()), int(outside_bands(e_out, t_out).sum())
assert count_in == 2 and count_out == 0   # one per surface, then none
assert np.max(np.abs(e_in[bound])) < 1e-10

# --- Wavefunction at the top surface, from the projector on bound levels
proj = vec_in[:, bound] @ vec_in[:, bound].conj().T
layer = np.arange(10)
predicted = (1 - r_in**2) * (-r_in * np.exp(1j * phi))**layer
assert np.allclose(proj[0:20:2, 0], predicted, atol=1e-9)
assert np.max(np.abs(proj[1:20:2, 1:20:2])) < 1e-9   # no B weight on top
weights = np.real(np.diag(proj))[0:6:2]
depth_in = d_layer / (2 * np.log(1 / r_in))


# --- Zero-energy weight on site A_1 from the surface Green function
def green_weight(r, eta, cells=10000):
    off = np.where(np.arange(2 * cells - 1) % 2 == 0, r * g1, g1)
    ab = np.zeros((3, 2 * cells), complex)
    ab[0, 1:], ab[1], ab[2, :-1] = -off, 1j * eta, -off
    rhs = np.zeros(2 * cells, complex)
    rhs[0] = 1
    return float(np.real(1j * eta * solve_banded((1, 1), ab, rhs)[0]))


eta = 1e-3 * g1
green = {}
for r in (0.9, 1.0, 1.1):
    green[r] = green_weight(r, eta)
    D = g1**2 * (1 - r**2) - eta**2
    closed = (D + np.sqrt(D**2 + 4 * eta**2 * g1**2)) / (2 * g1**2)
    assert abs(green[r] - closed) < 1e-7
    assert abs(green[r] - max(0.0, 1 - r**2)) < 2e-3   # finite eta

# --- Coupling of the two surfaces in a slab of ten layers
n_thin = 10
e_thin = np.min(np.abs(np.linalg.eigvalsh(slab(n_thin, t_in))))
e_thin_formula = (t_in * r_in**(n_thin - 1) * (1 - r_in**2)
                  / (1 - r_in**(2 * n_thin)))
assert abs(e_thin / e_thin_formula - 1) < 1e-3

# --- Density of surface states: disc formula against zone count
density = q_c**2 / np.pi
grid = 2 * np.pi * (np.arange(1500) + 0.5) / 1500
z = np.exp(1j * grid)
fraction = np.mean(g0 * np.abs(1 + z[:, None] + z[None, :]) < g1)
density_zone = 2 * fraction / (np.sqrt(3) / 2 * a_lat**2)
assert abs(density_zone / density - 1) < 0.03   # finite grid


# --- Neglected: curvature of the honeycomb bands
def excess(q, angle):
    kx = 4 * np.pi / (3 * a_lat) + q * np.cos(angle)
    ky = q * np.sin(angle)
    f = 1 + 2 * np.cos(kx * a_lat / 2) * np.exp(
        1j * np.sqrt(3) / 2 * ky * a_lat)
    return g0 * abs(f) - g1


radii = [brentq(excess, 0.5 * q_c, 1.5 * q_c, args=(x,))
         for x in np.linspace(0, 2 * np.pi, 24, endpoint=False)]
assert min(radii) < q_c < max(radii)

# --- Neglected: g3 moves the boundary but keeps the zero energy
# Linear term in q only. The skew hopping enters here with sign opposite
# to g1. With equal signs, as expected for p_z orbitals in graphite, the
# directions of smallest and largest q_c swap; the linear range is the same.
s3, s4 = g3 / g0, g4 / g0
r_low, r_high = 1 / (1 + s3), 1 / (1 - s3)
for angle, r_edge in ((np.pi / 3, r_low), (0.0, r_high)):
    smallest = []
    for factor in (0.95, 1.05):
        w = factor * r_edge * g1 * np.exp(1j * angle)
        smallest.append(np.min(np.abs(np.linalg.eigvalsh(
            slab(200, w, s3=s3)))))
    assert smallest[0] < 1e-3 * g1 and smallest[1] > 1e-2 * g1

# --- Neglected: g4 moves the surface level away from zero
e_g4 = np.linalg.eigvalsh(slab(60, t_in * np.exp(1j * phi), s4=s4))
pair = e_g4[np.argsort(np.abs(e_g4))[:2]]
shift_formula = 2 * s4 * t_in**2 / g1
assert np.all(np.abs(pair / shift_formula - 1) < 0.02)   # first order
shift_edge = 2 * s4 * g1

# --- Neglected: temperature and electron repulsion (scales only)
kT = const.k * temperature / const.e
coulomb = const.e * q_c * 1e9 / (4 * np.pi * const.epsilon_0 * eps_r)

print("INPUTS (rough typical graphite values)")
print(f"lattice constant            {a_lat:.3f} nm")
print(f"layer spacing               {d_layer:.3f} nm")
print(f"in-plane hopping g0         {g0:.2f} eV")
print(f"interlayer hopping g1       {g1:.2f} eV")
print(f"skew hopping g3             {g3:.2f} eV")
print(f"like-site hopping g4        {g4:.2f} eV")
print("THRESHOLD")
print(f"hbar*v                      {hv:.4f} eV nm")
print(f"velocity v                  {velocity:.3e} m/s")
print(f"critical wavenumber q_c     {q_c:.4f} 1/nm")
print(f"surface states, disc        {density * 1e14:.3e} 1/cm2")
print(f"surface states, zone count  {density_zone * 1e14:.3e} 1/cm2")
print("CASE WITH SURFACE STATE")
print(f"q                           {q_in:.2f} 1/nm")
print(f"v*p                         {t_in:.4f} eV")
print(f"ratio r                     {r_in:.4f}")
print(f"bulk half gap               {abs(g1 - t_in):.4f} eV")
print(f"levels outside bands, slab  {count_in}")
for number, weight in enumerate(weights, 1):
    print(f"weight on layer {number}           {weight:.4f}")
print(f"probability depth           {depth_in:.3f} nm")
print(f"10-layer level |E|, diag.   {e_thin * 1e3:.4f} meV")
print(f"10-layer level |E|, formula {e_thin_formula * 1e3:.4f} meV")
print("CASE WITHOUT SURFACE STATE")
print(f"q                           {q_out:.2f} 1/nm")
print(f"v*p                         {t_out:.4f} eV")
print(f"ratio r                     {r_out:.4f}")
print(f"bulk half gap               {abs(g1 - t_out):.4f} eV")
print(f"levels outside bands, slab  {count_out}")
print("GREEN FUNCTION WEIGHT ON A_1 (eta = 0.001 g1)")
for r, value in green.items():
    print(f"r = {r:.1f}                     {value:.6f}")
print("NEGLECTED EFFECTS")
print(f"q_c with full lattice, min  {min(radii):.4f} 1/nm")
print(f"q_c with full lattice, max  {max(radii):.4f} 1/nm")
print(f"q_c with g3 (linear), min   {r_low * q_c:.4f} 1/nm")
print(f"q_c with g3 (linear), max   {r_high * q_c:.4f} 1/nm")
print(f"g4 shift at q=0.3, diag.    {np.mean(pair) * 1e3:.3f} meV")
print(f"g4 shift at q=0.3, formula  {shift_formula * 1e3:.3f} meV")
print(f"g4 shift at disc edge       {shift_edge * 1e3:.2f} meV")
print(f"temperature                 {temperature:.0f} K")
print(f"thermal energy              {kT * 1e3:.2f} meV")
print(f"assumed dielectric constant {eps_r:.0f}")
print(f"Coulomb scale at q_c        {coulomb * 1e3:.1f} meV")
print("checks complete")
```

Output:

```
INPUTS (rough typical graphite values)
lattice constant            0.246 nm
layer spacing               0.335 nm
in-plane hopping g0         3.10 eV
interlayer hopping g1       0.38 eV
skew hopping g3             0.30 eV
like-site hopping g4        0.14 eV
THRESHOLD
hbar*v                      0.6604 eV nm
velocity v                  1.003e+06 m/s
critical wavenumber q_c     0.5754 1/nm
surface states, disc        1.054e+13 1/cm2
surface states, zone count  1.059e+13 1/cm2
CASE WITH SURFACE STATE
q                           0.30 1/nm
v*p                         0.1981 eV
ratio r                     0.5214
bulk half gap               0.1819 eV
levels outside bands, slab  2
weight on layer 1           0.7281
weight on layer 2           0.1979
weight on layer 3           0.0538
probability depth           0.257 nm
10-layer level |E|, diag.   0.4108 meV
10-layer level |E|, formula 0.4108 meV
CASE WITHOUT SURFACE STATE
q                           0.70 1/nm
v*p                         0.4623 eV
ratio r                     1.2166
bulk half gap               0.0823 eV
levels outside bands, slab  0
GREEN FUNCTION WEIGHT ON A_1 (eta = 0.001 g1)
r = 0.9                     0.190004
r = 1.0                     0.001000
r = 1.1                     0.000005
NEGLECTED EFFECTS
q_c with full lattice, min  0.5645 1/nm
q_c with full lattice, max  0.5882 1/nm
q_c with g3 (linear), min   0.5246 1/nm
q_c with g3 (linear), max   0.6370 1/nm
g4 shift at q=0.3, diag.    9.331 meV
g4 shift at q=0.3, formula  9.331 meV
g4 shift at disc edge       34.32 meV
temperature                 300 K
thermal energy              25.85 meV
assumed dielectric constant 10
Coulomb scale at q_c        82.9 meV
checks complete
```
